# Inverse-frequency magnetic resistance noise from a broad distribution of barriers: verification in Python

```python
"""
Result under test: independent two-state resistance fluctuators whose barriers
are uniformly distributed over a range much wider than kT give the one-sided
resistance spectrum
    S_R(f) = D kT dR^2 <p1 p2> / f ,  <p1 p2> = (kT/2W) tanh(W/2kT),
inside the band set by the slowest and fastest fluctuators.
Symbols: D = fluctuators per eV of barrier, dR = resistance jump, p1, p2 = well
occupations, asymmetry (well energy difference) uniform on [-W, W],
rates = NU0 exp(-(barrier +- asymmetry/2)/kT).  Energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.signal import welch
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
Q = const.e
KB_EV = const.k / const.e

# ---------------- chosen model parameters (round values) ----------------
TEMP = 300.0            # K
KT = KB_EV * TEMP       # eV
NU0 = 1.0e9             # attempt rate, 1/s
E_LO, E_HI = 0.1, 0.9   # barrier range, eV
W = 0.1                 # half-range of the asymmetry, eV
N_FLUC = 600            # number of fluctuators in the device
AREA_UM2 = 100.0        # junction area, um^2
RA = 1.0e4              # resistance-area product, ohm um^2
TMR = 1.0               # (R_AP - R_P) / R_P
PATCH_NM = 30.0         # side of the swept patch, nm
THICK_NM = 4.0          # free-layer thickness, nm
M_SAT = 8.0e5           # magnetization, A/m
DAMPING = 0.01          # Gilbert damping
B_SAT = 5.0e-3          # saturation field of the linear range, T
V_BIAS = 0.05           # bias, V
DENS = N_FLUC / (E_HI - E_LO)


def telegraph_psd(freq, barrier, asym, kt=KT, nu0=NU0):
    """One-sided Lorentzian of a telegraph signal with unit jump."""
    up = nu0 * np.exp(-(barrier + asym / 2) / kt)
    down = nu0 * np.exp(-(barrier - asym / 2) / kt)
    total = up + down
    return 4 * up * down / total / (total**2 + (2 * np.pi * freq)**2)


def markov_psd(freq, barriers, asyms, jumps, coupling=0.0):
    """Spectrum of one or two fluctuators from the full rate matrix.
    coupling = change of one asymmetry when the other fluctuator flips."""
    n = len(barriers)
    states = list(itertools.product((-1, 1), repeat=n))

    def energy(s):
        e = sum(a * x / 2 for a, x in zip(asyms, s))
        return e + (coupling * s[0] * s[1] / 4 if n == 2 else 0.0)

    gen = np.zeros((len(states), len(states)))
    for j, s in enumerate(states):
        for i in range(n):
            t = s[:i] + (-s[i],) + s[i + 1:]
            cost = barriers[i] + (energy(t) - energy(s)) / 2
            rate = NU0 * np.exp(-cost / KT)
            gen[states.index(t), j] += rate
            gen[j, j] -= rate
    scale = np.abs(gen).max()
    system = gen.copy()
    system[-1] = scale                      # normalization row
    rhs = np.zeros(len(states))
    rhs[-1] = scale
    prob = np.linalg.solve(system, rhs)
    x = np.array([sum(d * (q + 1) / 2 for d, q in zip(jumps, s))
                  for s in states])
    start = prob * (x - x @ prob)
    resolvent = 2j * np.pi * freq * np.eye(len(states)) - gen
    return 4 * (x @ np.linalg.solve(resolvent, start)).real


# ---------------- single fluctuator: rate matrix and simulated trace --------
for f in (1.0, 30.0, 500.0):
    a = markov_psd(f, [0.40], [0.03], [1.0])
    assert abs(a / telegraph_psd(f, 0.40, 0.03) - 1) < 1e-8
    pair = markov_psd(f, [0.40, 0.44], [0.03, -0.02], [1.0, 0.7])
    parts = telegraph_psd(f, 0.40, 0.03) + 0.49 * telegraph_psd(f, 0.44, -0.02)
    assert abs(pair / parts - 1) < 1e-8     # independent spectra add

rate_up = NU0 * np.exp(-(0.40 + 0.015) / KT)
rate_dn = NU0 * np.exp(-(0.40 - 0.015) / KT)
gamma = rate_up + rate_dn
n_samp, dt = 2**22, 0.02 / gamma
n_cyc = int(1.3 * n_samp * dt * rate_up * rate_dn / gamma)
dwell = np.empty(2 * n_cyc)
dwell[0::2] = rng.exponential(1 / rate_up, n_cyc)
dwell[1::2] = rng.exponential(1 / rate_dn, n_cyc)
edges = np.cumsum(dwell)
assert edges[-1] > n_samp * dt
trace = (np.searchsorted(edges, np.arange(n_samp) * dt, side="right") % 2)
f_w, p_w = welch(trace.astype(float), fs=1 / dt, nperseg=8192)
sim_ratio = []
for lo, hi in ((0.3, 0.8), (0.8, 2.0), (2.0, 6.0)):
    sel = (2 * np.pi * f_w > lo * gamma) & (2 * np.pi * f_w < hi * gamma)
    sim_ratio.append(np.mean(p_w[sel] / telegraph_psd(f_w[sel], 0.40, 0.03)))
# statistical error is one to two percent for this record length
assert max(abs(r - 1) for r in sim_ratio) < 0.06

# ---------------- ensemble by quadrature over barrier and asymmetry ---------
gx, gw = np.polynomial.legendre.leggauss(400)
e_nodes = 0.5 * (E_HI + E_LO) + 0.5 * (E_HI - E_LO) * gx
e_wts = 0.5 * (E_HI - E_LO) * gw
ax, aw = np.polynomial.legendre.leggauss(60)


def ensemble_psd(freq, kt=KT, nu0=NU0, width=W):
    """Sum over the device's fluctuators, unit jumps, by direct quadrature."""
    vals = telegraph_psd(freq, e_nodes[:, None], width * ax[None, :], kt, nu0)
    return DENS * e_wts @ vals @ (aw / 2)


def symmetric_psd(freq, density):
    """Quadrature for zero asymmetry and any barrier density."""
    return np.sum(e_wts * density * telegraph_psd(freq, e_nodes, 0.0))


def local_exponent(func, freq):
    h = 1.01
    return -np.log(func(freq * h) / func(freq / h)) / (2 * np.log(h))


def mean_pp(kt, width=W):
    return kt / (2 * width) * np.tanh(width / (2 * kt))


def noise_level(kt, width=W):
    """f S(f) in the band for unit jumps."""
    return DENS * kt * mean_pp(kt, width)


tau_lo = np.exp(E_LO / KT) / (2 * NU0)
tau_hi = np.exp(E_HI / KT) / (2 * NU0)
tau_hi_min = tau_hi / np.cosh(W / (2 * KT))
band = [0.1, 10.0, 1.0e3, 1.0e4]
f_s = [f * ensemble_psd(f) for f in band]
for f, value in zip(band, f_s):
    short = 1 - value / noise_level(KT)
    om = 2 * np.pi * f
    limit = 2 / np.pi * (om * tau_lo + 1 / (om * tau_hi_min))
    assert -1e-9 < short < limit + 1e-9

# full arctangent form and exponent, including frequencies outside the band
flat = np.full_like(e_nodes, DENS)
for f in (1e-8, 1e-6, 1.0, 1e5, 1e7, 1e8):
    om = 2 * np.pi * f
    x1, x2 = om * tau_lo, om * tau_hi
    diff = np.arctan(x2) - np.arctan(x1)
    assert abs(symmetric_psd(f, flat) / (DENS * KT * diff / om) - 1) < 1e-6
    expo = 1 - (x2 / (1 + x2**2) - x1 / (1 + x1**2)) / diff
    num = local_exponent(lambda g: symmetric_psd(g, flat), f)
    assert abs(num - expo) < 1e-3

# attempt rate drops out; temperature law; narrow-asymmetry limit
nu_change = ensemble_psd(100.0, nu0=10 * NU0) / ensemble_psd(100.0) - 1
assert abs(nu_change) < 1e-3
kt_cold, kt_hot = KB_EV * 233.15, KB_EV * 398.15
for kt in (kt_cold, kt_hot):
    assert abs(100 * ensemble_psd(100.0, kt=kt) / noise_level(kt) - 1) < 1e-3
narrow = 100 * ensemble_psd(100.0, width=1e-3)
assert abs(narrow / (DENS * KT / 4) - 1) < 1e-3
t_exp_wide = (np.log(ensemble_psd(100., KT * 1.01, width=0.19)
                     / ensemble_psd(100., KT / 1.01, width=0.19))
              / (2 * np.log(1.01)))
t_exp_narrow = (np.log(ensemble_psd(100., KT * 1.01, width=1e-3)
                       / ensemble_psd(100., KT / 1.01, width=1e-3))
                / (2 * np.log(1.01)))
assert abs(t_exp_wide - 2) < 0.05 and abs(t_exp_narrow - 1) < 0.01

# total variance and variance in a band
ln_f = np.linspace(np.log(1e-13), np.log(1e13), 700)
g = np.array([np.exp(u) * ensemble_psd(np.exp(u)) for u in ln_f])
total_var = np.sum((g[1:] + g[:-1]) / 2 * np.diff(ln_f))
assert abs(total_var / (N_FLUC * mean_pp(KT)) - 1) < 1e-3
band_var = quad(lambda u: np.exp(u) * ensemble_psd(np.exp(u)),
                np.log(0.1), np.log(1e4))[0]
band_law = noise_level(KT) * np.log(1e5)
assert abs(band_var / band_law - 1) < 1e-3

# barrier densities that are not flat
s_exp = 0.2
tilted = DENS * np.exp(s_exp * e_nodes / KT)
f0 = 10.0
e_probe = KT * np.log(2 * NU0 / (2 * np.pi * f0))
tilt_law = (DENS * np.exp(s_exp * e_probe / KT) * KT / (4 * f0)
            / np.cos(np.pi * s_exp / 2))
assert abs(symmetric_psd(f0, tilted) / tilt_law - 1) < 1e-4
slope_tilt = local_exponent(lambda v: symmetric_psd(v, tilted), f0)
assert abs(slope_tilt - (1 + s_exp)) < 1e-3
sig, mid, f_g = 0.2, 0.5, 1.0e3
bell = np.exp(-(e_nodes - mid)**2 / (2 * sig**2))
e_g = KT * np.log(2 * NU0 / (2 * np.pi * f_g))
slope_bell = local_exponent(lambda v: symmetric_psd(v, bell), f_g)
slope_bell_law = 1 - KT * (e_g - mid) / sig**2
# the law keeps only the first derivative of the density
assert abs(slope_bell - slope_bell_law) < 0.01

# scatter between devices
n_dev = 4000
sample = telegraph_psd(10.0, rng.uniform(E_LO, E_HI, (n_dev, N_FLUC)),
                       rng.uniform(-W, W, (n_dev, N_FLUC))).sum(axis=1)
th = np.tanh(W / (2 * KT))
pp_ratio = W / (2 * KT) * (1 - th**2 / 3) / th
scatter = np.sqrt(2 / (np.pi**2 * DENS * KT) * pp_ratio - 1 / N_FLUC)
scatter_mc = sample.std() / sample.mean()
assert abs(10 * sample.mean() / noise_level(KT) - 1) < 0.01
assert abs(scatter_mc / scatter - 1) < 0.06

# ---------------- tunnel junction: resistance jump and field noise ----------
m_cond = TMR / (2 + TMR)
frac = PATCH_NM**2 / (AREA_UM2 * 1e6)
jump = np.sqrt(2) * m_cond * frac
assert abs((1 + m_cond) / (1 - m_cond) - (1 + TMR)) < 1e-12


def rel_resistance(angle_deg):
    """R/R_mean: patch at the given angle, the rest held at 90 degrees.
    This is the jump of an isolated patch: in a continuous film, exchange
    turns the surroundings too and makes the jump much larger."""
    patch = 1 + m_cond * np.cos(np.radians(angle_deg))
    return 1 / ((1 - frac) + frac * patch)


assert abs((rel_resistance(135) - rel_resistance(45)) / jump - 1) < 1e-4
res = RA / AREA_UM2
level = noise_level(KT) * jump**2           # f S_R / R^2
sens = m_cond / B_SAT                       # |d ln R / dB|, 1/T
field_1hz = np.sqrt(level) / sens
rms_rel = np.sqrt(band_law) * jump

# ---------------- effects that the model leaves out -------------------------
u = V_BIAS / KT


def fermi(x):
    return 1 / (1 + np.exp(x))


events = quad(lambda x: fermi(x - u) * (1 - fermi(x))
              + fermi(x) * (1 - fermi(x - u)), -40, 45, limit=200)[0]
assert abs(events / (u / np.tanh(u / 2)) - 1) < 1e-6
white_v = 2 * Q * V_BIAS * res / np.tanh(u / 2)     # V^2/Hz
corner = level * V_BIAS**2 / white_v

vol = AREA_UM2 * 1e-12 * THICK_NM * 1e-9
gyro = const.physical_constants["electron gyromag. ratio"][0]
therm_b2 = 4 * const.k * TEMP * DAMPING / (gyro * M_SAT * vol)
# this field noise must reproduce equipartition in the linearized dynamics
stiff = np.diag([5e-3, 1.0])
left = np.array([[1, DAMPING], [-DAMPING, 1]])
drive = np.linalg.solve(left, gyro * np.array([[0., 1.], [-1., 0.]]))
cov = solve_continuous_lyapunov(-drive @ stiff,
                                -therm_b2 / 2 * drive @ drive.T)
equi = const.k * TEMP / (M_SAT * vol) / np.diag(stiff)
assert np.allclose(np.diag(cov) / equi, 1, rtol=1e-5)

side = np.sqrt(AREA_UM2)
near = []
for _ in range(60):
    pts = rng.uniform(0, side, (N_FLUC, 2))
    near.append(cKDTree(pts, boxsize=side).query(pts, k=2)[0][:, 1].mean())
r_near = 0.5 / np.sqrt(N_FLUC / AREA_UM2)   # um
assert abs(np.mean(near) / r_near - 1) < 0.02
d_mom = np.sqrt(2) * M_SAT * PATCH_NM**2 * THICK_NM * 1e-27
dip = 2 * const.mu_0 / (4 * np.pi) * d_mom**2 / (r_near * 1e-6)**3 / Q
free = markov_psd(10.0, [0.45, 0.45], [0, 0], [1, 1])
tied = markov_psd(10.0, [0.45, 0.45], [0, 0], [1, 1], coupling=-dip)
pair_change = tied / free - 1
assert abs(pair_change) < 0.1

trap_cm2, trap_nm2 = 1.0e12, 1.0            # assumed rough trap values
n_trap = trap_cm2 * AREA_UM2 * 1e-8
trap_jump = trap_nm2 / (AREA_UM2 * 1e6)
trap_level = n_trap / N_FLUC * noise_level(KT) * trap_jump**2
t_tunnel = const.hbar * NU0 / const.k

# ---------------- printed numbers -------------------------------------------
print(f"Temperature {TEMP:.0f} K, kT = {KT*1e3:.3f} meV")
print(f"Attempt rate = {NU0:.1e} 1/s")
print(f"Barriers {E_LO} to {E_HI} eV, W = {W} eV, N = {N_FLUC}")
print(f"Density D = {DENS:.1f} per eV, D kT = {DENS*KT:.3f}")
print(f"Mean p1p2 = {mean_pp(KT):.5f}")
print(f"tau at lower edge (zero asym.) = {tau_lo:.3e} s")
print(f"tau at upper edge (zero asym.) = {tau_hi:.3e} s")
print(f"smallest tau at upper edge = {tau_hi_min:.3e} s")
print(f"Upper band edge 1/(2 pi tau) = {1/(2*np.pi*tau_lo):.3e} Hz")
print(f"Lower band edge 1/(2 pi tau) = {1/(2*np.pi*tau_hi_min):.3e} Hz")
print(f"Area {AREA_UM2:.0f} um2, RA {RA:.0f} ohm um2, R = {res:.1f} ohm")
print(f"TMR = {TMR*100:.0f} %, m = {m_cond:.4f}")
print(f"Patch side {PATCH_NM:.0f} nm, area fraction = {frac:.2e}")
print(f"Jump dR/R = {jump:.4e}, dR = {jump*res*1e3:.4f} mohm")
print(f"Law: f S_R/R^2 = {level:.4e}")
for f, value in zip(band, f_s):
    print(f"Quadrature f S_R/R^2 at {f:g} Hz = {value*jump**2:.4e}")
print(f"Shortfall from 1/f at 10 kHz = {1-f_s[-1]/noise_level(KT):.2e}")
print(f"Exponent at 10 kHz = {local_exponent(ensemble_psd, 1e4):.5f}")
print(f"Exponent at 10 MHz = {local_exponent(ensemble_psd, 1e7):.3f}")
print(f"Area x f S_R/R^2 = {level*AREA_UM2:.3e} um2")
print(f"Bias {V_BIAS*1e3:.0f} mV, current = {V_BIAS/res*1e3:.3f} mA")
print(f"Voltage noise at 1 Hz = {np.sqrt(level)*V_BIAS*1e6:.4f} uV/rtHz")
print(f"B_sat {B_SAT*1e3:.0f} mT, sensitivity = {sens*0.1:.3f} %/mT")
print(f"Field noise at 1 Hz = {field_1hz*1e9:.1f} nT/rtHz")
print(f"rms dR, 0.1 Hz to 10 kHz = {rms_rel*res*1e3:.3f} mohm")
print(f"rms field, same band = {rms_rel/sens*1e9:.0f} nT")
print(f"Share of total variance in band = {band_var/total_var:.3f}")
print(f"Noise at 233.15 K / at 300 K = "
      f"{noise_level(kt_cold)/noise_level(KT):.3f}")
print(f"Noise at 398.15 K / at 300 K = "
      f"{noise_level(kt_hot)/noise_level(KT):.3f}")
print(f"T exponent: W=0.19 eV {t_exp_wide:.3f}, W=1 meV {t_exp_narrow:.3f}")
print(f"Change at 100 Hz for tenfold attempt rate = {nu_change:.1e}")
print(f"Barrier probed at 10 Hz = {e_probe:.3f} eV, 1 kHz = {e_g:.3f} eV")
print(f"Tilted density s = {s_exp}: exponent = {slope_tilt:.4f}")
print(f"Bell density (centre {mid} eV, sigma {sig} eV), 1 kHz:")
print(f"  exponent quadrature {slope_bell:.4f}, law {slope_bell_law:.4f}")
print(f"Device scatter of S: law {scatter:.4f}, sampled {scatter_mc:.4f}")
print("Simulated trace / Lorentzian = "
      + ", ".join(f"{r:.3f}" for r in sim_ratio))
print("Neglected effects:")
print(f"Nearest-neighbour distance = {r_near*1e3:.0f} nm")
print(f"Dipolar coupling (M = {M_SAT:.0e} A/m, t = {THICK_NM:.0f} nm)"
      f" = {dip*1e3:.2f} meV")
print(f"Noise change of a coupled pair at 10 Hz = {pair_change*100:.1f} %")
print(f"Johnson+shot noise = {np.sqrt(white_v)*1e9:.3f} nV/rtHz")
print(f"Corner with Johnson+shot noise = {corner/1e3:.1f} kHz")
print(f"Thermal magnetization noise (damping {DAMPING}) = "
      f"{np.sqrt(therm_b2)*1e12:.1f} pT/rtHz")
print(f"Assumed traps: {trap_cm2:.0e} per cm2, {trap_nm2:.0f} nm2 each")
print(f"Trap noise / magnetic noise = {trap_level/level:.4f}")
print(f"Magnetic tunnelling crossover = {t_tunnel*1e3:.1f} mK")
print(f"Asymmetry shift by 1 mT = {d_mom*1e-3/Q*1e3:.1f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 300 K, kT = 25.852 meV
Attempt rate = 1.0e+09 1/s
Barriers 0.1 to 0.9 eV, W = 0.1 eV, N = 600
Density D = 750.0 per eV, D kT = 19.389
Mean p1p2 = 0.12397
tau at lower edge (zero asym.) = 2.393e-08 s
tau at upper edge (zero asym.) = 6.581e+05 s
smallest tau at upper edge = 1.864e+05 s
Upper band edge 1/(2 pi tau) = 6.652e+06 Hz
Lower band edge 1/(2 pi tau) = 8.539e-07 Hz
Area 100 um2, RA 10000 ohm um2, R = 100.0 ohm
TMR = 100 %, m = 0.3333
Patch side 30 nm, area fraction = 9.00e-06
Jump dR/R = 4.2426e-06, dR = 0.4243 mohm
Law: f S_R/R^2 = 4.3265e-11
Quadrature f S_R/R^2 at 0.1 Hz = 4.3265e-11
Quadrature f S_R/R^2 at 10 Hz = 4.3265e-11
Quadrature f S_R/R^2 at 1000 Hz = 4.3262e-11
Quadrature f S_R/R^2 at 10000 Hz = 4.3232e-11
Shortfall from 1/f at 10 kHz = 7.76e-04
Exponent at 10 kHz = 1.00078
Exponent at 10 MHz = 1.674
Area x f S_R/R^2 = 4.327e-09 um2
Bias 50 mV, current = 0.500 mA
Voltage noise at 1 Hz = 0.3289 uV/rtHz
B_sat 5 mT, sensitivity = 6.667 %/mT
Field noise at 1 Hz = 98.7 nT/rtHz
rms dR, 0.1 Hz to 10 kHz = 2.232 mohm
rms field, same band = 335 nT
Share of total variance in band = 0.372
Noise at 233.15 K / at 300 K = 0.621
Noise at 398.15 K / at 300 K = 1.648
T exponent: W=0.19 eV 1.991, W=1 meV 1.000
Change at 100 Hz for tenfold attempt rate = 7.0e-06
Barrier probed at 10 Hz = 0.447 eV, 1 kHz = 0.328 eV
Tilted density s = 0.2: exponent = 1.2000
Bell density (centre 0.5 eV, sigma 0.2 eV), 1 kHz:
  exponent quadrature 1.1072, law 1.1114
Device scatter of S: law 0.1138, sampled 0.1138
Simulated trace / Lorentzian = 1.001, 1.005, 1.003
Neglected effects:
Nearest-neighbour distance = 204 nm
Dipolar coupling (M = 8e+05 A/m, t = 4 nm) = 2.43 meV
Noise change of a coupled pair at 10 Hz = 2.0 %
Johnson+shot noise = 1.464 nV/rtHz
Corner with Johnson+shot noise = 50.5 kHz
Thermal magnetization noise (damping 0.01) = 54.2 pT/rtHz
Assumed traps: 1e+12 per cm2, 1 nm2 each
Trap noise / magnetic noise = 0.0093
Magnetic tunnelling crossover = 7.6 mK
Asymmetry shift by 1 mT = 25.4 meV
ALL CHECKS PASSED
```
